# One-fourth-power law for holes in reduced Sr-doped LaCrO3: a numerical check

```python
"""
Result under test: in acceptor-doped LaCrO3, when oxygen vacancies compensate
nearly all acceptors, the equilibrium hole density obeys
    p -> sqrt(K*A/(6-A)) * (P/P0)**(1/4).
A: Sr acceptors, p: holes, d: doubly charged oxygen vacancies, n: electrons,
all per formula unit; P: oxygen pressure, P0 = 760 Torr;
K = exp((H-T*S)/kT), with H and S the enthalpy and entropy of reduction.
Material parameters are rough round values, not fitted or measured results.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.optimize import brentq
from scipy.special import gammaln

KB = const.k / const.e
P0 = const.atm / const.torr
A = 0.10
T = 1273.0
H = 2.8
S = 8.0e-4
P_WORK = 1e-17
P_LIMIT = 1e-18
BINDING = 0.20
REPULSION = 2.0
PAIR_ENERGY = 3.0
CELL_NM = 0.39
FILM_NM = 100.0
EPS_R = 20.0
HOLE_MOBILITY = 0.10
VACANCY_DIFFUSIVITY = 1e-6


def log_drive(pressure, temp=T, shift=0.0):
    """Logarithm of K*sqrt(P/P0)."""
    return (H + shift - temp * S) / (KB * temp) + 0.5 * np.log(pressure / P0)


def near_fraction(acceptors):
    """Fraction of oxygen sites with at least one Sr among four neighbours."""
    return 1 - (1 - acceptors) ** 4


def log_vacancy_odds(d, acceptors, temp, binding):
    """Log odds of a vacancy on an oxygen site away from Sr."""
    if binding == 0:
        return np.log(d / (3 - d))
    f = near_fraction(acceptors)
    boost = np.exp(binding / (KB * temp))

    def excess(log_a):
        a = np.exp(log_a)
        content = 3 * ((1 - f) * a / (1 + a) + f * a * boost / (1 + a * boost))
        return np.log(content / d)
    return brentq(excess, -70, 5, xtol=1e-13)


def holes(pressure, acceptors=A, temp=T, binding=0.0, repulsion=0.0, shift=0.0):
    """Solve mass action and neutrality together."""
    y = log_drive(pressure, temp, shift)

    def balance(log_p):
        p = np.exp(log_p)
        d = (acceptors - p) / 2
        return (2 * (log_p - np.log1p(-p))
                - log_vacancy_odds(d, acceptors, temp, binding)
                - y - repulsion * d / (KB * temp))
    return np.exp(brentq(balance, np.log(1e-12),
                         np.log(acceptors * (1 - 1e-12)), xtol=1e-13))


def slope(function, pressure, step=0.01):
    """Numerical dln(function)/dln(P)."""
    up, down = function(pressure * np.exp(step)), function(pressure * np.exp(-step))
    return np.log(up / down) / (2 * step)


def exponent_formula(p, acceptors=A):
    d = (acceptors - p) / 2
    return 0.5 / (2 / (1 - p) + 3 * p / (2 * d * (3 - d)))


def limiting_holes(pressure, acceptors=A):
    return np.exp(0.5 * log_drive(pressure)) * np.sqrt(acceptors / (6 - acceptors))


def pressure_at_fraction(x):
    """Oxygen pressure at which p = x*A."""
    p = x * A
    d = (A - p) / 2
    drive = p**2 * (3 - d) / ((1 - p)**2 * d)
    return P0 * (drive / np.exp(log_drive(P0)))**2


def log_choose(total, chosen):
    return gammaln(total + 1) - gammaln(chosen + 1) - gammaln(total - chosen + 1)


def counted_holes(y, charge=2, cells=400000):
    """Mean hole content from an explicit sum over all vacancy numbers."""
    acceptor_count = int(round(A * cells))
    vacancies = np.arange(acceptor_count // charge + 1)
    hole_count = acceptor_count - charge * vacancies
    log_weight = (log_choose(3 * cells, vacancies)
                  + log_choose(cells, hole_count) - vacancies * y)
    weight = np.exp(log_weight - log_weight.max())
    return np.sum(weight * hole_count) / np.sum(weight) / cells


def counted_slope(y, charge=2, step=0.05):
    ratio = counted_holes(y + step, charge) / counted_holes(y - step, charge)
    return 0.5 * np.log(ratio) / (2 * step)


# Counting of arrangements against mass action and the local exponent.
for pressure in (1e-10, 1e-13, 1e-15, 1e-17):
    y = log_drive(pressure)
    p = holes(pressure)
    assert abs(counted_holes(y) / p - 1) < 2e-3
    assert abs(counted_slope(y) - exponent_formula(p)) < 2e-3
    assert abs(slope(holes, pressure) - exponent_formula(p)) < 1e-4
for x in (0.5, 0.1):
    assert abs(counted_holes(log_drive(pressure_at_fraction(x))) / (x * A) - 1) < 2e-3

# Limit, first correction, and a weakly reduced case where the law must fail.
# Very low test pressures probe the equations, not the stability of the solid.
deep = 1e-24
assert abs(slope(holes, deep) - 0.25) < 1e-3
assert abs(holes(deep) / limiting_holes(deep) - 1) < 2e-3
assert slope(holes, 1e-5) < 0.01
correction = 1 + 3 / (A * (6 - A))
p_lim = limiting_holes(1e-22)
assert abs((1 - holes(1e-22) / p_lim) / (correction * p_lim) - 1) < 0.01

# Dilute closed form and its exponent against the full equations at small doping.
small = 1e-3
for pressure in (1e-17, 1e-19, 1e-21):
    kappa = np.exp(log_drive(pressure)) / 3
    closed = kappa / 4 * (np.sqrt(1 + 8 * small / kappa) - 1)
    full = holes(pressure, acceptors=small)
    x = closed / small
    full_slope = slope(lambda q: holes(q, acceptors=small), pressure)
    assert abs(closed / full - 1) < 3e-3
    assert abs((1 - x) / (2 * (2 - x)) - full_slope) < 1e-3

# A singly charged vacancy must give a different power.
single_slope = counted_slope(np.log(0.029), charge=1)
assert abs(single_slope - 0.5) < 0.01


def holes_with_electrons(kappa, acceptors, ki):
    """Dilute mass action with n = ki/p included in neutrality."""
    top = (acceptors + np.sqrt(acceptors**2 + 4 * ki)) / 2

    def balance(log_p):
        p = np.exp(log_p)
        d = (acceptors + ki / p - p) / 2
        return 2 * log_p - np.log(d) - np.log(kappa)
    return np.exp(brentq(balance, np.log(1e-12),
                         np.log(top * (1 - 1e-9)), xtol=1e-13))


def electron_slope(kappa, acceptors, ki):
    return 0.5 * slope(lambda q: holes_with_electrons(q, acceptors, ki), kappa)


crossing_slope = electron_slope(2e-7, 0.1, 1e-8)
undoped_slope = electron_slope(2e-10, 0.0, 1e-8)
assert abs(holes_with_electrons(2e-7, 0.1, 1e-8) / 1e-4 - 1) < 0.01
assert abs(crossing_slope - 0.25) < 1e-3
assert abs(undoped_slope - 1 / 6) < 1e-3
for kappa, ki in ((2e-3, 1e-4), (2e-5, 1e-4)):
    p = holes_with_electrons(kappa, A, ki)
    n = ki / p
    d = (A + n - p) / 2
    assert abs(electron_slope(kappa, A, ki) - 0.5 / (2 + (p + n) / (2 * d))) < 1e-4

# Interactions: prefactor changes, limiting exponent does not.
bound = lambda q: holes(q, binding=BINDING)
repelled = lambda q: holes(q, repulsion=REPULSION)
for model in (bound, repelled):
    assert abs(slope(model, deep) - 0.25) < 1e-3
    assert abs(model(deep) / holes(deep) - 1) > 0.1

# Sr on cube corners; oxygen on cube faces, each with four corner neighbours.
rng = np.random.default_rng(4)
sr = rng.random((60, 60, 60)) < A
near = []
for i, j in ((0, 1), (0, 2), (1, 2)):
    edge = sr | np.roll(sr, 1, axis=i)
    near.append(np.mean(edge | np.roll(edge, 1, axis=j)))
assert abs(np.mean(near) - near_fraction(A)) < 0.008

# Worked example.
kt = KB * T
p = holes(P_WORK)
d = (A - p) / 2
p_lim = limiting_holes(P_WORK)
m = exponent_formula(p)
density = 1 / (CELL_NM * 1e-7)**3
kappa = np.exp(log_drive(P_WORK)) / 3
p_dilute = kappa / 4 * (np.sqrt(1 + 8 * A / kappa) - 1)
ki = np.exp(-PAIR_ENERGY / kt)
n = brentq(lambda q: q * p - ki * (1 - p - q)**2, 0, 0.1, xtol=1e-20)
assert n < 1e-4 * p


def conductivities(pressure):
    hole = holes(pressure)
    vacancy = (A - hole) / 2
    sigma_h = const.e * density * hole * HOLE_MOBILITY
    vacancy_mobility = 2 * VACANCY_DIFFUSIVITY / kt
    sigma_i = 2 * const.e * density * vacancy * vacancy_mobility
    return sigma_h, sigma_i


sigma_h, sigma_i = conductivities(P_WORK)
total_slope = slope(lambda q: sum(conductivities(q)), P_WORK)
assert abs(total_slope - m * sigma_h / (sigma_h + sigma_i)) < 1e-3

# Screening by mobile vacancies and holes, with the Sr charge fixed.
strength = (const.e * density * 1e6
            / (const.epsilon_0 * EPS_R * kt) * 1e-18)
screening_nm = 1 / np.sqrt(strength * (4 * d + p))


def poisson(_, state):
    phi, field = state
    charge = 2 * d * np.exp(-2 * phi) + p * np.exp(-phi) - A
    return [field, -strength * charge]


profile = solve_ivp(poisson, (0, 5 * screening_nm), [1e-6, 0],
                    rtol=1e-9, atol=1e-15)
assert profile.success
assert abs(profile.y[0, -1] / (1e-6 * np.cosh(5)) - 1) < 1e-3

print("ROUGH MODEL INPUTS")
print(f"Sr per formula unit A: {A:.2f}")
print(f"temperature: {T:.0f} K; kT: {kt:.4f} eV")
print(f"reduction enthalpy: {H:.1f} eV; entropy: {S:.1e} eV/K")
print(f"reference pressure: {P0:.0f} Torr")
print(f"working oxygen pressure: {P_WORK:.1e} Torr = {P_WORK/P0:.2e} atm")
print(f"rough decomposition limit: {P_LIMIT:.1e} Torr")
print(f"cell edge: {CELL_NM:.2f} nm; film thickness: {FILM_NM:.0f} nm")
print("MAIN RESULTS")
print(f"K: {np.exp(log_drive(P0)):.3e} (dimensionless)")
print(f"K*sqrt(P/P0): {np.exp(log_drive(P_WORK)):.3e} (dimensionless)")
print(f"limiting-law holes: {p_lim:.5f} per formula unit")
print(f"full-solution holes: {p:.5f} per formula unit")
print(f"hole density: {p*density:.2e} cm^-3")
print(f"oxygen vacancies d: {d:.5f} per formula unit")
print(f"acceptors compensated by vacancies: {100*2*d/A:.2f} %")
print(f"limiting law above full solution: {100*(p_lim/p-1):.2f} %")
print(f"first-correction coefficient c: {correction:.3f}")
print(f"first-corrected holes: {p_lim*(1-correction*p_lim):.5f} per formula unit")
print(f"local exponent: {m:.4f}")
print(f"pressure for 50 % compensation: {pressure_at_fraction(0.5):.2e} Torr")
print(f"pressure for 90 % compensation: {pressure_at_fraction(0.1):.2e} Torr")
print(f"hole ratio, working pressure to limit: {p/holes(P_LIMIT):.3f}")
print(f"same ratio from one-fourth law: {(P_WORK/P_LIMIT)**0.25:.3f}")
print("PRESSURE SCAN: P in Torr, p/A, local exponent")
for pressure in (1e-5, 1e-10, 1e-13, 1e-15, 1e-17, 1e-18):
    value = holes(pressure)
    print(f"{pressure:.0e}, {value/A:.4f}, {exponent_formula(value):.4f}")
print("CONTROL CASES")
print(f"exponent at p=n, both far below A: {crossing_slope:.4f}")
print(f"exponent for undoped case with n=2d: {undoped_slope:.4f}")
print(f"exponent for singly charged vacancies: {single_slope:.4f}")
print("SIZES OF NEGLECTED OR UNCERTAIN EFFECTS")
print(f"dilute formula relative to site-counted result: {100*(p_dilute/p-1):+.2f} %")
print(f"electron-hole pair energy: {PAIR_ENERGY:.1f} eV; n/p: {n/p:.2e}")
print(f"oxygen sites next to Sr: {100*near_fraction(A):.1f} %")
print(f"trial Sr-vacancy binding: {BINDING:.2f} eV")
print(f"binding: hole factor {bound(P_WORK)/p:.3f}, exponent {slope(bound,P_WORK):.4f}")
print(f"trial repulsion coefficient: {REPULSION:.1f} eV per unit d")
print(f"repulsion: hole factor {repelled(P_WORK)/p:.3f}, exponent {slope(repelled,P_WORK):.4f}")
print(f"hole mobility: {HOLE_MOBILITY:.2f} cm2/Vs")
print(f"vacancy diffusivity: {VACANCY_DIFFUSIVITY:.1e} cm2/s")
print(f"hole conductivity: {sigma_h:.3f} S/cm; ionic: {sigma_i:.2e} S/cm")
print(f"total-conductivity exponent: {total_slope:.4f}")
print(f"relative permittivity: {EPS_R:.0f}; screening length: {screening_nm:.3f} nm")
print(f"two screening lengths / film thickness: {100*2*screening_nm/FILM_NM:.2f} %")
print(f"hole change for +10 K at fixed oxygen pressure: {100*(holes(P_WORK,temp=T+10)/p-1):+.1f} %")
print(f"hole factor for +0.1 eV enthalpy at fixed entropy: {holes(P_WORK,shift=0.1)/p:.3f}")
print("PASS")
```

It prints:

```
ROUGH MODEL INPUTS
Sr per formula unit A: 0.10
temperature: 1273 K; kT: 0.1097 eV
reduction enthalpy: 2.8 eV; entropy: 8.0e-04 eV/K
reference pressure: 760 Torr
working oxygen pressure: 1.0e-17 Torr = 1.32e-20 atm
rough decomposition limit: 1.0e-18 Torr
cell edge: 0.39 nm; film thickness: 100 nm
MAIN RESULTS
K: 1.131e+07 (dimensionless)
K*sqrt(P/P0): 1.297e-03 (dimensionless)
limiting-law holes: 0.00469 per formula unit
full-solution holes: 0.00456 per formula unit
hole density: 7.68e+19 cm^-3
oxygen vacancies d: 0.04772 per formula unit
acceptors compensated by vacancies: 95.44 %
limiting law above full solution: 2.87 %
first-correction coefficient c: 6.085
first-corrected holes: 0.00455 per formula unit
local exponent: 0.2430
pressure for 50 % compensation: 6.46e-13 Torr
pressure for 90 % compensation: 2.67e-16 Torr
hole ratio, working pressure to limit: 1.757
same ratio from one-fourth law: 1.778
PRESSURE SCAN: P in Torr, p/A, local exponent
1e-05, 0.9994, 0.0003
1e-10, 0.8681, 0.0569
1e-13, 0.3604, 0.1891
1e-15, 0.1358, 0.2286
1e-17, 0.0456, 0.2430
1e-18, 0.0259, 0.2460
CONTROL CASES
exponent at p=n, both far below A: 0.2498
exponent for undoped case with n=2d: 0.1667
exponent for singly charged vacancies: 0.4944
SIZES OF NEGLECTED OR UNCERTAIN EFFECTS
dilute formula relative to site-counted result: -0.34 %
electron-hole pair energy: 3.0 eV; n/p: 6.33e-08
oxygen sites next to Sr: 34.4 %
trial Sr-vacancy binding: 0.20 eV
binding: hole factor 0.610, exponent 0.2457
trial repulsion coefficient: 2.0 eV per unit d
repulsion: hole factor 1.506, exponent 0.2324
hole mobility: 0.10 cm2/Vs
vacancy diffusivity: 1.0e-06 cm2/s
hole conductivity: 1.231 S/cm; ionic: 4.70e-03 S/cm
total-conductivity exponent: 0.2420
relative permittivity: 20; screening length: 0.192 nm
two screening lengths / film thickness: 0.38 %
hole change for +10 K at fixed oxygen pressure: -9.2 %
hole factor for +0.1 eV enthalpy at fixed entropy: 1.552
PASS
```
